# Strain relief inferred from basal-slip tilt in a (11-22) wurtzite film: test program

```python
# Result under test: a (11-22) wurtzite film whose (11-22) planes are tilted by
# tau through ONE basal-slip misfit array has relieved the in-plane strain
#     eps = tau / (c/a)      along [11-2-3], none along [1-100].
# Finite-angle form for a compressed film:
#     1 + eps = cos(tau) + sin(tau) * cot(theta),   tan(theta) = c/a.
# theta: angle between the basal edge Burgers vector (length a) and interface.
# Film frame: x along [11-2-3], y along [1-100] (up to sign), z = film normal.
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

deg = constants.degree
ratio = 1.626            # c/a
tilt = 0.10 * deg        # tilt of the (11-22) planes
a_nm = 0.321             # rough, dilute InGaN
misfit = 0.006           # rough, relaxed film larger than substrate
film_nm = 100.0          # rough film thickness
miscut = 0.3 * deg       # rough substrate miscut
reading_error = 0.005 * deg

# ---------- lattice geometry, lengths in units of a ----------
a1 = np.array([1.0, 0.0, 0.0])
a2 = np.array([-0.5, np.sqrt(3) / 2, 0.0])
c_vec = np.array([0.0, 0.0, ratio])
reciprocal = np.linalg.inv(np.array([a1, a2, c_vec])).T
plane_normal = reciprocal[0] + reciprocal[1] + 2 * reciprocal[2]
edge_b = a1 + a2                      # 1/3[11-20]
in_plane = edge_b - c_vec             # 1/3[11-2-3]
line = a1 - a2                        # along [1-100]
assert abs(plane_normal @ in_plane) < 1e-12
assert abs(plane_normal @ line) < 1e-12 and abs(line @ edge_b) < 1e-12
cos_normal = plane_normal[2] / np.linalg.norm(plane_normal)
theta = np.arccos(cos_normal)
assert abs(np.tan(theta) - ratio) < 1e-12
cos_b = edge_b @ in_plane / np.linalg.norm(in_plane)
assert abs(np.arccos(cos_b) - theta) < 1e-12

# every basal Burgers vector has the same normal / in-plane edge ratio
unit_x = in_plane / np.linalg.norm(in_plane)
unit_z = plane_normal / np.linalg.norm(plane_normal)
for vector in (a1, a2, edge_b):
    assert abs((vector @ unit_z) / (vector @ unit_x) - ratio) < 1e-12


def closure(periods, content):
    """Tilt and strain from explicit lattice vectors: interface = m*t - N*b."""
    interface = periods * in_plane - content
    length = np.linalg.norm(interface)
    sine = np.linalg.norm(np.cross(interface, in_plane))
    sine /= length * np.linalg.norm(in_plane)
    return np.arcsin(sine), periods * np.linalg.norm(in_plane) / length - 1


for periods in (20, 100, 256):
    for sign in (1, -1):
        angle, strain = closure(periods, sign * (a1 + a2))
        formula = np.cos(angle) + sign * np.sin(angle) / np.tan(theta) - 1
        assert abs(strain - formula) < 1e-11
angle_256, strain_256 = closure(256, edge_b)
assert abs(strain_256 / (angle_256 / ratio) - 1) < 0.003

strain_linear = tilt / ratio
strain_finite = np.cos(tilt) - 1 + np.sin(tilt) / np.tan(theta)
spacing = a_nm * np.sin(theta) / np.sin(tilt)
assert abs(100 * strain_linear - 0.107) < 0.0005
assert abs(100 * strain_finite - 0.107) < 0.0005

# only one mixed Burgers vector present: uncancelled screw part turns rows
periods_real = spacing / a_nm / np.linalg.norm(in_plane)
one_kind = periods_real * in_plane - 2 * a1
unit_y = line / np.linalg.norm(line)
twist = abs(np.arctan2(one_kind @ unit_y, one_kind @ unit_x))
assert abs(twist / (np.sqrt(3) * a_nm / spacing) - 1) < 0.01


# ---------- relaxed spring lattice with a free surface ----------
def relax(period, film_rows, substrate_rows, burgers):
    """One dislocation per period; isotropic springs; bottom row held fixed.
    Returns elastic x-gradients and z-gradients of the displacement."""
    rows = film_rows + substrate_rows
    row_id, col_id, values, rhs = [], [], [], []
    count = 0
    for j in range(rows):
        for i in range(period):
            for dx, dz, k in ((1, 0, 1.0), (0, 1, 1.0),
                              (1, 1, 0.5), (-1, 1, 0.5)):
                if j + dz >= rows:
                    continue
                direction = np.array([dx, dz]) / np.hypot(dx, dz)
                wrap = (i + dx) // period      # -1, 0 or 1
                # share of the bond lying above the dislocation core
                above = 0.5 * ((j >= substrate_rows)
                               + (j + dz >= substrate_rows))
                for site, sign in (((j + dz) * period + (i + dx) % period, 1),
                                   (j * period + i, -1)):
                    for axis in (0, 1):
                        row_id.append(count)
                        col_id.append(2 * site + axis)
                        values.append(sign * np.sqrt(k) * direction[axis])
                rhs.append(-np.sqrt(k) * wrap * above * (direction @ burgers))
                count += 1
    matrix = coo_matrix((values, (row_id, col_id)),
                        shape=(count, 2 * rows * period)).tocsc()
    matrix = matrix[:, 2 * period:]
    free = spsolve((matrix.T @ matrix).tocsc(), matrix.T @ np.array(rhs))
    u = np.concatenate([np.zeros(2 * period), free]).reshape(rows, period, 2)
    grad_x = np.roll(u, -1, axis=1) - u
    grad_x[substrate_rows:, -1] += burgers
    return grad_x, u[1:] - u[:-1]


b_model = np.array([np.cos(theta), np.sin(theta)])
period = 24
gx, gz = relax(period, 60, 60, b_model)
expected = b_model / period
scale = 1 / period
high, low = 60 + 36, 60 - 36
film_dev = np.max(np.abs(gx[high] - expected)) / scale
substrate_dev = np.max(np.abs(gx[low])) / scale
rotation_dev = np.max(np.abs(gz[high][:, 0] + expected[1])) / scale
poisson_dev = np.max(np.abs(gz[high][:, 1] + expected[0] / 3)) / scale
assert max(film_dev, substrate_dev, rotation_dev, poisson_dev) < 0.01


def tilt_spread(period):
    film_rows = int(round(film_nm / spacing * period))
    substrate_rows = 3 * period // 2
    grad, _ = relax(period, film_rows, substrate_rows, b_model)
    slope = grad[substrate_rows + film_rows // 2][:, 1]
    return np.std(slope) / (b_model[1] / period)


spread_coarse, spread_fine = tilt_spread(32), tilt_spread(64)
assert abs(spread_fine / spread_coarse - 1) < 0.15

# ---------- anisotropic elasticity of the coherent film ----------
C11, C12, C13, C33, C44 = 390.0, 145.0, 106.0, 398.0, 105.0  # GPa, rough
voigt = np.zeros((6, 6))
voigt[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
voigt[3, 3] = voigt[4, 4] = C44
voigt[5, 5] = (C11 - C12) / 2
index = [[0, 5, 4], [5, 1, 3], [4, 3, 2]]
crystal = np.array([[[[voigt[index[i][j], index[k][l]] for l in range(3)]
                      for k in range(3)] for j in range(3)] for i in range(3)])
frame = np.array([[np.cos(theta), 0, -np.sin(theta)], [0, 1, 0],
                  [np.sin(theta), 0, np.cos(theta)]])
stiff = np.einsum('ai,bj,ck,dl,ijkl->abcd', frame, frame, frame, frame,
                  crystal)


def film_distortion(strain_x, strain_y):
    """Displacement gradient with given in-plane strain, free surface."""
    h = np.diag([strain_x, strain_y, 0.0])
    load = np.einsum('ikl,kl->i', stiff[:, 2], h)
    h[:, 2] = np.linalg.solve(stiff[:, 2, :, 2], -load)
    return h


def energy(h):
    return 0.5 * np.einsum('ij,ijkl,kl', h, stiff, h)


def basal_angle(h):
    b = (np.eye(3) + h) @ np.array([np.cos(theta), 0, np.sin(theta)])
    return np.arctan2(b[2], b[0])


film_strain = 1 / (1 + misfit) - 1
coherent = film_distortion(film_strain, film_strain)
rng = np.random.default_rng(1)
for _ in range(20):                    # free surface = least elastic energy
    step = np.zeros((3, 3))
    step[:, 2] = 1e-4 * rng.normal(size=3)
    assert energy(coherent + step) > energy(coherent)
    assert energy(coherent - step) > energy(coherent)
relaxed = film_distortion(film_strain + strain_finite, film_strain)
basal_offset = basal_angle(coherent) - theta
basal_after = basal_angle(relaxed) - theta + tilt
theta_film = basal_angle(relaxed)
strain_corrected = np.cos(tilt) - 1 + np.sin(tilt) / np.tan(theta_film)
assert abs(strain_corrected / strain_linear - 1) < 0.05

# tilt of a coherent film on a miscut substrate, from the distortion tensor
normal = np.array([0.0, 0.0, 1.0])
growth = (1 + misfit) * (np.eye(3) + coherent) @ normal - normal
vicinal = np.array([np.sin(miscut), 0, np.cos(miscut)])
turned = np.linalg.inv(np.eye(3) + np.outer(growth, vicinal)).T @ normal
miscut_tilt = abs(np.arctan2(turned[0], turned[2]))
assert abs(miscut_tilt / (growth[2] * np.tan(miscut)) - 1) < 0.03

print(f"c/a (input): {ratio:.3f}")
print(f"tilt of (11-22) planes (input): {tilt/deg:.2f} deg")
print(f"tilt in radians: {tilt:.6f} rad")
print(f"basal-plane angle to interface theta: {theta/deg:.2f} deg")
print(f"cos theta: {np.cos(theta):.4f}; sin theta: {np.sin(theta):.4f}")
print(f"relieved strain, linear law: {100*strain_linear:.4f} %")
print(f"relieved strain, finite angle: {100*strain_finite:.4f} %")
print(f"a (rough input): {a_nm:.3f} nm")
print(f"misfit (rough input): {100*misfit:.2f} %")
print(f"film thickness (rough input): {film_nm:.0f} nm")
print(f"share of misfit relieved: {100*strain_linear/misfit:.1f} %")
print(f"tilt at full relief, linear law: {misfit*ratio/deg:.3f} deg")
print(f"spacing, edge Burgers vector: {spacing:.1f} nm")
print(f"spacing, mixed Burgers vectors: {spacing/2:.1f} nm")
print(f"line density, edge: {1e7/spacing:.3e} per cm")
print(f"lattice count, 256 periods per edge: tilt {angle_256/deg:.5f} deg")
print(f"lattice count, 256 periods: strain {100*strain_256:.5f} %")
print("Spring lattice, 1.5 spacings from array, error / (b/spacing):")
print(f"  film slope and strain: {film_dev:.1e}")
print(f"  substrate slope and strain: {substrate_dev:.1e}")
print(f"  film rotation: {rotation_dev:.1e}")
print(f"  film normal strain: {poisson_dev:.1e}")
print("Neglected effects for the example:")
print(f"  C11, C12, C13 (rough): {C11:.0f}, {C12:.0f}, {C13:.0f} GPa")
print(f"  C33, C44 (rough): {C33:.0f}, {C44:.0f} GPa")
print(f"  coherent normal strain of film: {100*coherent[2,2]:.3f} %")
print(f"  coherent shear gradient du_x/dz: {100*coherent[0,2]:.3f} %")
print(f"  basal tilt with no dislocations: {basal_offset/deg:.3f} deg")
print(f"  basal tilt with the array: {basal_after/deg:.3f} deg")
print(f"  theta in the strained film: {theta_film/deg:.2f} deg")
print(f"  relieved strain with that theta: {100*strain_corrected:.4f} %")
print(f"  miscut (rough input): {miscut/deg:.2f} deg")
print(f"  tilt from miscut alone: {miscut_tilt/deg:.4f} deg")
print(f"  strain error from miscut: {100*miscut_tilt/ratio:.4f} %")
print(f"  tilt reading error (input): {reading_error/deg:.3f} deg")
print(f"  strain error from reading: {100*reading_error/ratio:.4f} %")
print(f"  twist if one mixed vector only: {twist/deg:.3f} deg")
print(f"  thickness / edge spacing: {film_nm/spacing:.3f}")
print(f"  rms local tilt variation, mid-film: {spread_fine*tilt/deg:.3f} deg")
mesh_shift = (spread_fine - spread_coarse) * tilt / deg
print(f"  its shift on halving the mesh: {mesh_shift:.4f} deg")
print("ALL CHECKS PASSED")
```

Output:

```
c/a (input): 1.626
tilt of (11-22) planes (input): 0.10 deg
tilt in radians: 0.001745 rad
basal-plane angle to interface theta: 58.41 deg
cos theta: 0.5239; sin theta: 0.8518
relieved strain, linear law: 0.1073 %
relieved strain, finite angle: 0.1072 %
a (rough input): 0.321 nm
misfit (rough input): 0.60 %
film thickness (rough input): 100 nm
share of misfit relieved: 17.9 %
tilt at full relief, linear law: 0.559 deg
spacing, edge Burgers vector: 156.7 nm
spacing, mixed Burgers vectors: 78.3 nm
line density, edge: 6.383e+04 per cm
lattice count, 256 periods per edge: tilt 0.09998 deg
lattice count, 256 periods: strain 0.10716 %
Spring lattice, 1.5 spacings from array, error / (b/spacing):
  film slope and strain: 5.1e-04
  substrate slope and strain: 6.5e-04
  film rotation: 3.3e-04
  film normal strain: 4.1e-04
Neglected effects for the example:
  C11, C12, C13 (rough): 390, 145, 106 GPa
  C33, C44 (rough): 398, 105 GPa
  coherent normal strain of film: 0.450 %
  coherent shear gradient du_x/dz: -0.046 %
  basal tilt with no dislocations: 0.286 deg
  basal tilt with the array: 0.341 deg
  theta in the strained film: 58.65 deg
  relieved strain with that theta: 0.1062 %
  miscut (rough input): 0.30 deg
  tilt from miscut alone: 0.0032 deg
  strain error from miscut: 0.0034 %
  tilt reading error (input): 0.005 deg
  strain error from reading: 0.0054 %
  twist if one mixed vector only: 0.204 deg
  thickness / edge spacing: 0.638
  rms local tilt variation, mid-film: 0.028 deg
  its shift on halving the mesh: 0.0001 deg
ALL CHECKS PASSED
```
